# Why atoms do not end at Z = 137

**Q.** Atoms cannot exist beyond $Z=137$. The Dirac ground-state energy in a Coulomb field is $mc^2\sqrt{1-(Z\alpha)^2}$, and with $1/\alpha=137.036$ the root is imaginary from $Z=138$ on. An imaginary energy means no state, hence no atom.

**A.** The formula is right for the potential it assumes. Let us derive it and see what that potential is. I use $\hbar=m=c=1$, so energies are in units of $mc^2$ and lengths in reduced Compton wavelengths, $386.16$ fm each. The energy $E$ includes the rest energy: a free electron at rest has $E=1$. Write $\zeta=Z\alpha$.

For one electron in a central potential energy $V(r)$, let $G$ and $F$ be $r$ times the large and small radial functions. For $s_{1/2}$ states the Dirac equation becomes

$$G'=\frac{G}{r}+(E+1-V)F,\qquad F'=-\frac{F}{r}-(E-1-V)G,$$

with $\int(G^2+F^2)\,dr=1$. Take $V=-\zeta/r$ and try $G=r^\gamma e^{-\lambda r}$, $F=bG$. Dividing by $G$ gives

$$\frac{\gamma}{r}-\lambda=\frac1r+\Big(E+1+\frac{\zeta}{r}\Big)b,\qquad b\Big(\frac{\gamma}{r}-\lambda\Big)=-\frac br-\Big(E-1+\frac{\zeta}{r}\Big).$$

The $1/r$ terms and the constants must balance separately:

$$\gamma-1=\zeta b,\quad b(\gamma+1)=-\zeta,\quad \lambda=-(E+1)b,\quad b\lambda=E-1.$$

Multiplying the first relation by $\gamma+1$ and using the second gives $\gamma^2-1=-\zeta^2$. The last two give $b^2=(1-E)/(1+E)$. The first gives

$$b^2=\frac{(1-\gamma)^2}{\zeta^2}=\frac{(1-\gamma)^2}{(1-\gamma)(1+\gamma)}=\frac{1-\gamma}{1+\gamma}.$$

Comparing the two, $E=\gamma$. Of the two roots of $\gamma^2=1-\zeta^2$ we take the one less singular at $r=0$, so $E=\gamma=\sqrt{1-\zeta^2}$. Also $\lambda=-(1+\gamma)b=(1-\gamma^2)/\zeta=\zeta$, so the state decays.

**Q.** That is my formula. At $Z=137$ it gives $E=0.0229$, and at 138 it gives $\gamma=0.1188\,i$.

**A.** Yes, but the derivation used $V=-\zeta/r$ down to $r=0$: a nucleus of zero size. Look at the solutions there. For small $r$ the terms $E\pm1$ are negligible beside $\zeta/r$, and

$$rG'=G+\zeta F,\qquad rF'=-F-\zeta G.$$

Powers $G=a\,r^s$, $F=d\,r^s$ require $(s-1)a=\zeta d$ and $(s+1)d=-\zeta a$, so $s^2=1-\zeta^2$ and $s=\pm\gamma$.

For $\zeta<1$ one solution is less singular, and we keep $r^{+\gamma}$. For $\zeta>1$ the two are $r^{\pm i|\gamma|}=e^{\pm i|\gamma|\ln r}$. They have the same magnitude and oscillate in $\ln r$, so "keep the less singular one" selects nothing. The problem lacks a boundary condition at the origin. An imaginary $\gamma$ reports this gap in the model; it does not say that a real nucleus cannot bind an electron.

**Q.** A nucleus is a few femtometres across, and the atom is far larger. Why should its size repair anything?

**A.** Because the missing information is needed precisely at small $r$. Take a uniformly charged sphere of radius $R$. The charge within $r$ is a fraction $r^3/R^3$ of the total, so inside $dV/dr=\zeta r/R^3$. Integrating inwards from $V(R)=-\zeta/R$,

$$V(r)=-\frac{\zeta}{R}-\int_r^R\frac{\zeta r'}{R^3}\,dr'=-\frac{\zeta}{2R}\Big(3-\frac{r^2}{R^2}\Big),\qquad r<R.$$

This is finite at the centre. Near $r=0$ the $1/r$ terms in the radial equations now dominate. One solution has $F\propto1/r$; it is rejected because $\int F^2dr$ diverges. The other has $G'\simeq G/r$, so $G=g_0r$, and then

$$(rF)'=-r(E-1-V)G\;\Rightarrow\;F\simeq-\tfrac13\,[E-1-V(0)]\,g_0r^2.$$

This holds for every $Z$. The exponent $\gamma$ does not appear at the centre. Outside the nucleus the oscillating functions are still there, but their phase is fixed by matching at $R$. In a numerical solution at $Z=150$, the power of $G$ near the centre came out as $0.999$.

**Q.** So a solution exists. What energy does it have?

**A.** For numbers we need a radius. I choose $R=1.2\,A^{1/3}$ fm with $A=2.5Z$. At $Z=150$ this is $1.2\times375^{1/3}=8.65$ fm. These are model nuclei; whether such nuclei hold together is a separate question. Diagonalizing the radial Hamiltonian for a single electron gives

| $Z$ | $E_{1s}/mc^2$ |
|---|---|
| 80 | 0.812 |
| 120 | 0.492 |
| 137 | 0.228 |
| 138 | 0.207 |
| 150 | −0.102 |
| 160 | −0.484 |
| 169 | −0.957 |

At $Z=80$ the point formula also gives $0.812$. At 137 it gives $0.023$ against $0.228$: spreading the charge weakens the attraction at small $r$ and raises the level by $0.205\,mc^2$, about 105 keV.

**Q.** A table could hide a kink between 137 and 138.

**A.** Treat $Z$ as a continuous parameter and hold $R$ fixed. The Hamiltonian is then linear in $Z$, because $V=Z\,(V/Z)$ with $V/Z$ independent of $Z$. For a normalized state $E=\langle\psi|H|\psi\rangle$, so

$$\frac{dE}{dZ}=\Big\langle\frac{\partial H}{\partial Z}\Big\rangle+E\,\frac{d}{dZ}\langle\psi|\psi\rangle=\frac{\langle V\rangle}{Z}.$$

The last derivative vanishes because the norm stays 1. Since $|V|\le3\zeta/2R$, the slope is finite. The level is also isolated: there is one regular solution at each energy, so two $s_{1/2}$ levels cannot coincide. An isolated level of a Hamiltonian that changes by a bounded term varies smoothly.

At $Z=1/\alpha$ and fixed $R$, the expectation value and a finite difference both give $-0.0201$ per unit $Z$. Letting $R$ grow with $Z$, the slopes just below and just above are $-0.0200$ and $-0.0201$. The point formula has $dE/dZ=-\alpha\zeta/\sqrt{1-\zeta^2}$, which diverges; its mean slope over the last $0.1$ of $Z$ is already $-0.38$.

**Q.** But the finite-nucleus energy does become negative. Surely the atom fails when $E=0$?

**A.** The zero crossing is at $Z=146.6$ in this model. There the binding energy, $1-E$, equals the rest energy, 511 keV. That is large, but nothing happens to the state. Zero lies in the middle of the gap between the free-electron continuum, $E\ge1$, and the negative continuum, $E\le-1$. The significant value is $E=-1$, where the binding energy is $2mc^2=1022$ keV.

**Q.** At $E=-1$ the state touches a continuum. Does it spread out and disappear, as a weakly bound state does at the upper edge?

**A.** Let us solve it. Outside the nucleus, with $E=-1$,

$$G'=\frac Gr+\frac{\zeta}{r}F,\qquad F'=-\frac Fr+\Big(2-\frac\zeta r\Big)G.$$

The first equation gives $F=(rG'-G)/\zeta$. Differentiating, $F'=(rG''+G'-G')/\zeta=rG''/\zeta$. Put both into the second equation and multiply by $\zeta r$:

$$r^2G''=-(rG'-G)+(2\zeta r-\zeta^2)G,$$

$$r^2G''+rG'+(\zeta^2-1-2\zeta r)G=0.$$

Now let $x=\sqrt{8\zeta r}$. Since $x\propto r^{1/2}$, $r\,d/dr=\tfrac12x\,d/dx$. The first two terms are $(r\,d/dr)^2G=\tfrac14(x\,d/dx)^2G$. Multiplying by 4, with $8\zeta r=x^2$ and $\nu=2\sqrt{\zeta^2-1}$,

$$\Big(x\frac{d}{dx}\Big)^2G-(x^2-\nu^2)G=0.$$

The decaying solution is the modified Bessel function

$$K_{i\nu}(x)=\int_0^\infty e^{-x\cosh u}\cos(\nu u)\,du.$$

To check it, note that

$$\Big[\Big(x\frac{d}{dx}\Big)^2-x^2\Big]e^{-x\cosh u}=(x^2\sinh^2u-x\cosh u)\,e^{-x\cosh u}=\frac{\partial^2}{\partial u^2}e^{-x\cosh u}.$$

Two integrations by parts move the $u$ derivatives onto the cosine. The boundary terms vanish, and the result is $-\nu^2K_{i\nu}$, as required.

For large $x$ the integral comes from small $u$, where $\cosh u\simeq1+u^2/2$, so $K_{i\nu}\simeq\sqrt{\pi/2x}\,e^{-x}$. The state falls off as $e^{-\sqrt{8\zeta r}}$, apart from a power of $r$. It remains localized at the threshold, with a computed mean radius of about 119 fm. The reason is visible in the local momentum squared,

$$(E-V)^2-1=\Big(-1+\frac{\zeta}{r}\Big)^2-1=-\frac{2\zeta}{r}+\frac{\zeta^2}{r^2},$$

which is negative for $r>\zeta/2$. The nucleus repels positrons, and this barrier separates the bound state from the negative continuum.

**Q.** How does that determine the critical charge?

**A.** The outside solution must join the regular inside solution. Let $\rho=r/R$, $p=3\zeta/2$, $s=\zeta/2$ and $q=p-2R$. Multiplying the radial equations by $R$ at $E=-1$ gives, inside,

$$\frac{dG}{d\rho}=\frac G\rho+(p-s\rho^2)F,\qquad \frac{dF}{d\rho}=-\frac F\rho-(q-s\rho^2)G.$$

Because $G$ starts as $\rho$ and $F$ as $\rho^2$, write $G=\sum_k a_k\rho^{2k+1}$ and $F=\sum_k b_k\rho^{2k+2}$. Comparing the coefficients of $\rho^{2k}$ in the first equation and $\rho^{2k+1}$ in the second,

$$2k\,a_k=p\,b_{k-1}-s\,b_{k-2},\qquad(2k+3)\,b_k=-q\,a_k+s\,a_{k-1},$$

with $a_0=1$ and coefficients of negative index zero. Outside, $rG'=\tfrac12xK'_{i\nu}$, so equality of $F/G$ at $R$ reads

$$\frac{\sum_kb_k}{\sum_ka_k}=\frac1\zeta\left[\frac{x_RK'_{i\nu}(x_R)}{2K_{i\nu}(x_R)}-1\right],\qquad x_R=\sqrt{8\zeta R}.$$

The smallest root with $\zeta>1$ belongs to $1s$. It gives $Z_c=169.71$, and direct diagonalization gives the same value to that accuracy.

You can nearly read it off the table. At $Z=169$ the level is $0.043$ above $-1$, and the slope near the threshold is $-0.061$ per unit $Z$, or $-31$ keV. The remaining distance is $0.043/0.061\simeq0.7$. The radius matters too: replacing $1.2$ fm by $1.1$ or $1.3$ fm moves $Z_c$ to $168.6$ or $170.7$. So even the last whole unit depends on the nuclear model, and the decimals have meaning only within it.

**Q.** If a real nucleus puts the threshold near 170, why does a point nucleus pick out 137?

**A.** Shrink the sphere and watch. First we need the inside solution as $R\to0$, where $q\to p$. Put $t=-F/G$ and $w=\zeta(3-\rho^2)/2$. The equations give

$$\frac{dt}{d\rho}=w(1+t^2)-\frac{2t}{\rho},\qquad t\simeq\frac{\zeta\rho}{2}\ \text{near}\ \rho=0.$$

For $\zeta\le1$, $t$ starts below the line $t=\rho$. To reach that line it would need a slope of at least 1 there. But on the line its slope is at most $\tfrac12(3-\rho^2)(1+\rho^2)-2=-\tfrac12(1-\rho^2)^2\le0$. Hence $t<1$ at the surface, and $c\equiv rG'/G=1-\zeta t$ is positive there.

Below $\zeta=1$, the solution just outside is $G=A r^\gamma+B r^{-\gamma}$. Setting $rG'/G=c$ at $R$ gives

$$\frac BA=R^{2\gamma}\,\frac{\gamma-c}{\gamma+c}\to0.$$

The shrinking nucleus itself selects $r^{+\gamma}$, which justifies the point formula for $Z<1/\alpha$. With a sphere of $0.01$ fm at $Z=80$, the computed energy agrees with it to five decimals.

Just above $\zeta=1$, let $g=\sqrt{\zeta^2-1}$, a small number. At threshold and for $R<r\ll1$, the term $2\zeta r$ is negligible, so $(r\,d/dr)^2G=-g^2G$. Therefore $G\propto\sin\theta$, with $\theta=g\ln r+\text{constant}$ and $rG'/G=g\cot\theta$.

At the surface this equals $c>0$, which is not small, so $\theta$ is of order $g$. At a fixed small radius $r_0$ the decaying solution is close to $K_0(x)$, which decreases with $r$. There $g\cot\theta$ is negative and not small, so for the lowest root $\theta=\pi-O(g)$. The phase gained between them is $g\ln(r_0/R)$. Thus, with corrections of order $g$ at most,

$$\sqrt{\zeta_c^2-1}\;\ln\frac1R\to\pi\qquad(R\to0).$$

So $\zeta_c\to1$, but only logarithmically:

| fixed $R$ (fm) | $Z_c$ |
|---|---|
| $1$ | 153.14 |
| $10^{-2}$ | 142.82 |
| $10^{-8}$ | 138.17 |
| $10^{-30}$ | 137.16 |

In the last row the product on the left is $3.143$. There $g\simeq0.042$, so the argument promises agreement with $\pi$ only to a few hundredths; measuring $R$ in a unit twice as large would already shift the product by $g\ln2\simeq0.03$. The number $1/\alpha$ is the critical charge of an infinitely small nucleus.

**Q.** Then my formula should reach $-1$ at $1/\alpha$, not zero.

**A.** The two limits must be kept apart. If you fix $Z<1/\alpha$ and shrink $R$, the energy tends to the point formula, which is positive. If you fix $Z>1/\alpha$, the level falls to $-1$ at a nonzero radius, so there is no point-nucleus limit to take. At $Z=150$, radii of $8.65$, $4.33$ and $2.16$ fm give $E=-0.102$, $-0.220$ and $-0.366$. The previous table places the crossing for this charge between $1$ and $0.01$ fm. The model nucleus of this charge, at $8.65$ fm, is much larger than that.

**Q.** Your calculation has one electron. A neutral atom has about 170, and they repel.

**A.** Their repulsion raises the level and so postpones the crossing. A Thomas–Fermi cloud gives an estimate. Write the total potential energy outside the nucleus as $U=-\zeta\varphi/r$, with $\varphi=1$ at the nucleus and $\varphi\to0$ far away. Nonrelativistic electrons fill momenta up to $p_F^2/2=\zeta\varphi/r$, and their density is $n=p_F^3/3\pi^2$. Poisson's equation $\nabla^2U=-4\pi\alpha n$ becomes

$$\frac{\zeta}{r}\frac{d^2\varphi}{dr^2}=\frac{4\alpha}{3\pi}\Big(\frac{2\zeta\varphi}{r}\Big)^{3/2}.$$

With $r=by$ this is $d^2\varphi/dy^2=\varphi^{3/2}/\sqrt y$, provided that $b^{3/2}=3\pi/(8\sqrt2\,\alpha\sqrt\zeta)$, or

$$b=\frac12\Big(\frac{3\pi}{4}\Big)^{2/3}\frac{1}{\alpha Z^{1/3}}.$$

At $Z_c$, $b=8462$ fm, far larger than the $1s$ state. The cloud contributes $U_{\rm cloud}=\zeta(1-\varphi)/r$. Near the nucleus $\varphi\simeq1-1.588\,y$, so this is almost constant:

$$1.588\,\frac{\zeta}{b}=1.588\times1.238\times\frac{386.16}{8462}\simeq0.090,$$

or 46 keV. Averaged over the $1s$ state it is 42 keV, because $\varphi$ flattens with distance. Dividing by 31 keV per unit $Z$ predicts a shift of $1.3$. Solving again with the cloud included also gives $1.3$, and $Z_c\simeq171.0$.

This cloud omits the relativistic contraction of the inner shells, which brings electrons closer to the nucleus and strengthens the repulsion. It also includes a share of the $1s$ electron's repulsion from itself, which errs the other way. The net effect is not small: in a self-consistent Dirac–Slater field with local exchange, the $1s$ level at $Z=169$ rises by about 90 keV, twice the Thomas–Fermi figure, which corresponds to a shift of roughly 3 units in $Z_c$. Radiative corrections are also missing. I would therefore say "near 170, or a few units above", and not defend the last digit.

**Q.** Fine, the limit moves to 170 or a few units above. Beyond that, atoms cannot exist.

**A.** Consider what the crossing does. To create an electron–positron pair with the electron in $1s$ and the positron free, the energy needed is at least $E_{1s}+1$. Before the crossing this is positive, and a bare nucleus is stable against the process. Beyond it the cost is negative. A vacant $1s$ state can then fill spontaneously while a positron escapes through the barrier. The level has become a resonance in the negative continuum, and the picture of a single electron in a sharp bound state no longer applies to it.

There are two $1s$ places, one for each spin direction. Once both are occupied, the Pauli principle blocks further pair creation into them. If they were occupied before the crossing, no positron is emitted through this level. The next $s$ level is far from the edge: at the bare critical charge the $2s$ level is at $E=0.43$, well inside the gap. The next level to reach the edge is not $2s$ but $2p_{1/2}$, which obeys different radial equations, not derived here. For the same bare nucleus it lies at $E=-0.12$ at the critical charge and reaches $-1$ near $Z=183$. There the same reasoning applies: a vacancy can fill by pair creation, and an occupied level blocks it.

**Q.** So what should I say in place of "no atoms beyond 137"?

**A.** That a point nucleus stops giving a defined $1s$ energy beyond $Z=1/\alpha$. With a nucleus of realistic size the level passes that charge smoothly and reaches $-mc^2$ near $Z=170$. There an empty K shell becomes unstable against pair creation, and an atom with a full one does not. How heavy an element can be made is then a question about whether its nucleus survives, which the electron's Dirac equation does not answer.

## Values computed for the example and the checks

```
1/alpha = 137.036
electron rest energy mc^2 = 510.999 keV
reduced Compton wavelength = 386.159 fm
point nucleus, Z=80: E = 0.81191 mc^2
sphere of 0.01 fm, Z=80: E = 0.81191 mc^2
point nucleus, Z=137: E = 0.02292 mc^2
point nucleus, Z=138: |imaginary gamma| = 0.1188
finite nucleus, Z=150: power of G at centre = 0.9988
finite nucleus, R = 1.2 (2.5 Z)^(1/3) fm:
  Z=80: R = 7.018 fm, E_1s = 0.8120 mc^2
  Z=120: R = 8.033 fm, E_1s = 0.4918 mc^2
  Z=137: R = 8.396 fm, E_1s = 0.2275 mc^2
  Z=138: R = 8.416 fm, E_1s = 0.2072 mc^2
  Z=150: R = 8.653 fm, E_1s = -0.1019 mc^2
  Z=160: R = 8.842 fm, E_1s = -0.4843 mc^2
  Z=165: R = 8.933 fm, E_1s = -0.7308 mc^2
  Z=169: R = 9.004 fm, E_1s = -0.9572 mc^2
E_1s at Z=1/alpha = 0.2268 mc^2
slope just below 1/alpha = -0.01999 mc^2 per unit Z
slope just above 1/alpha = -0.02006 mc^2 per unit Z
point-nucleus mean slope, last 0.1 of Z = -0.382 mc^2
fixed R, slope from <V>/Z = -0.02013 mc^2 per unit Z
fixed R, slope from differences = -0.02013 mc^2 per unit Z
E_1s = 0 at Z = 146.59
critical Z, diagonalization = 169.707
critical Z, Bessel matching = 169.706
critical Z, half-size box = 169.707
nuclear radius at critical Z = 9.017 fm
binding energy at critical Z = 1022.0 keV
mean 1s radius at critical Z = 118.5 fm
slope at critical Z = -0.06096 mc^2 per unit Z
slope at critical Z = -31.15 keV per unit Z
E_2s at critical Z = 0.4345 mc^2
critical Z with r0 = 1.1 fm: 168.65
critical Z with r0 = 1.3 fm: 170.72
critical Z for fixed R = 1e+00 fm: 153.136
critical Z for fixed R = 1e-02 fm: 142.818
critical Z for fixed R = 1e-04 fm: 139.921
critical Z for fixed R = 1e-08 fm: 138.168
critical Z for fixed R = 1e-30 fm: 137.156
R = 1 fm, critical Z by diagonalization = 153.136
sqrt(zeta_c^2-1)*ln(1/R) at 1e-30 fm = 3.1426
Z=150, R = 8.653 fm: E_1s = -0.1019 mc^2
Z=150, R = 4.327 fm: E_1s = -0.2201 mc^2
Z=150, R = 2.163 fm: E_1s = -0.3665 mc^2
Thomas-Fermi initial slope = -1.5881
Thomas-Fermi length at critical Z = 8462 fm
mean cloud potential in 1s = 41.8 keV
estimated screening shift of critical Z = 1.34
computed screening shift of critical Z = 1.33
critical Z with Thomas-Fermi screening = 171.04
```
